# Average barrier shift on polarization reversal in a ferroelectric tunnel junction: a program that tests the result

```python
"""
Average barrier shift on polarization reversal in a ferroelectric tunnel junction.

Result under test, for linear screening, uniform P, and band offsets and
capacitances that are the same in both polarization states
(per unit area, P > 0 points from electrode 1 to electrode 2):
    dU = Ubar(+P) - Ubar(-P) = e P (C2 - C1) / (C1 C2 + Cf (C1 + C2))
C1, C2: screening capacitances eps/lambda of the electrodes; Cf = eps_f/d: film.
Ubar: electron potential energy averaged over the film.

The reference side is a finite-volume solution of Poisson's equation that
resolves the screening charge inside both electrodes.  SI units are used;
potentials in volts are numerically electron energies in eV (with a sign).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson, trapezoid
from scipy.linalg import solve_banded

EPS0, QE, ME, HBAR = const.epsilon_0, const.e, const.m_e, const.hbar
HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
NM = 1e-9


def electrode(eps_rel, lam_nm, fermi_ev=np.inf):
    """Thomas-Fermi electrode; infinite fermi_ev means linear screening."""
    return {"eps": eps_rel * EPS0, "lam": lam_nm * NM, "ef": fermi_ev}


def capacitance(el):
    return el["eps"] / el["lam"]


def charge_density(el, psi):
    """Charge density and its derivative at local potential psi (from bulk)."""
    stiffness = el["eps"] / el["lam"] ** 2
    if np.isinf(el["ef"]):
        return -stiffness * psi, -stiffness * np.ones_like(psi)
    root = np.sqrt(1.0 + psi / el["ef"])
    return -stiffness * (2 * el["ef"] / 3) * (root**3 - 1), -stiffness * root


def solve_junction(pol, el1, el2, d, eps_f, v2=0.0):
    """Newton solution; v2 is the bulk potential of electrode 2 (electrode 1: 0).
    Returns film coordinates, film potential, charge per area in electrode 1."""
    n_el, n_film, depth = 2000, 200, 20.0
    h = np.concatenate([np.full(n_el, depth * el1["lam"] / n_el),
                        np.full(n_film, d / n_film),
                        np.full(n_el, depth * el2["lam"] / n_el)])
    eps = np.concatenate([np.full(n_el, el1["eps"]), np.full(n_film, eps_f),
                          np.full(n_el, el2["eps"])])
    p_cell = np.zeros(h.size)
    p_cell[n_el:n_el + n_film] = pol
    width1, width2 = np.zeros(h.size + 1), np.zeros(h.size + 1)
    width1[:n_el] += h[:n_el] / 2
    width1[1:n_el + 1] += h[:n_el] / 2
    start2 = n_el + n_film
    width2[start2:-1] += h[start2:] / 2
    width2[start2 + 1:] += h[start2:] / 2
    phi = np.zeros(h.size + 1)
    phi[start2:] = v2
    g = eps / h
    for _ in range(40):
        rho1, slope1 = charge_density(el1, phi)
        rho2, slope2 = charge_density(el2, phi - v2)
        displacement = -g * np.diff(phi) + p_cell
        residual = np.diff(displacement) - (width1 * rho1 + width2 * rho2)[1:-1]
        band = np.zeros((3, h.size - 1))
        band[0, 1:] = -g[1:-1]
        band[1] = g[1:] + g[:-1] - (width1 * slope1 + width2 * slope2)[1:-1]
        band[2, :-1] = -g[1:-1]
        step = solve_banded((1, 1), band, -residual)
        phi[1:-1] += step
        if np.max(np.abs(step)) < 1e-10:
            break
    else:
        raise RuntimeError("Newton iteration did not converge")
    sigma = np.sum(width1 * charge_density(el1, phi)[0])
    return np.linspace(0, d, n_film + 1), phi[n_el:start2 + 1], sigma


def mean_energy(pol, el1, el2, d, eps_f, v2=0.0):
    x, phi, _ = solve_junction(pol, el1, el2, d, eps_f, v2)
    return -trapezoid(phi, x) / d


def shift_poisson(pol, el1, el2, d, eps_f, v2=0.0):
    return (mean_energy(pol, el1, el2, d, eps_f, v2)
            - mean_energy(-pol, el1, el2, d, eps_f, v2))


def shift_formula(pol, c1, c2, cf):
    return pol * (c2 - c1) / (c1 * c2 + cf * (c1 + c2))


def wkb_exponent(pol, el1, el2, d, eps_f, offset1, offset2):
    """Zero-bias WKB exponent at the Fermi level, normal incidence."""
    x, phi, _ = solve_junction(pol, el1, el2, d, eps_f, offset1 - offset2)
    barrier = offset1 - phi
    assert barrier.min() > 0
    return 2 * simpson(np.sqrt(2 * ME * QE * barrier) / HBAR, x=x)


# Worked example: round model parameters
d, eps_f_rel, pol, offset = 3 * NM, 30.0, 0.10, 1.5
eps_f = eps_f_rel * EPS0
good, poor = electrode(2, 0.05), electrode(2, 0.10)
c1, c2, cf = capacitance(good), capacitance(poor), eps_f / d
sigma = pol * c1 * c2 / (c1 * c2 + cf * (c1 + c2))
shift = shift_formula(pol, c1, c2, cf)
x, phi, sigma_num = solve_junction(pol, good, poor, d, eps_f)
shift_num = shift_poisson(pol, good, poor, d, eps_f)
field_num = -(phi[-1] - phi[0]) / d

# Tolerance 1e-4 covers the second-order grid error in the electrodes
assert np.isclose(sigma_num, sigma, rtol=1e-4)
assert np.isclose(-phi[0], sigma / c1, rtol=1e-4)
assert np.isclose(-phi[-1], -sigma / c2, rtol=1e-4)
assert np.isclose(field_num, (sigma - pol) / eps_f, rtol=1e-4)
assert np.isclose(shift_num, shift, rtol=1e-4)

print("film thickness                    %.1f nm" % (d / NM))
print("film relative permittivity        %.0f" % eps_f_rel)
print("polarization                      %.2f C/m^2" % pol)
print("electrode relative permittivity   %.0f" % (good["eps"] / EPS0))
print("screening lengths 1, 2            %.2f, %.2f nm"
      % (good["lam"] / NM, poor["lam"] / NM))
print("capacitances C1, C2, Cf           %.4f, %.4f, %.4f F/m^2" % (c1, c2, cf))
print("screening charge, formula         %.5f C/m^2" % sigma)
print("screening charge, Poisson         %.5f C/m^2" % sigma_num)
print("screened fraction sigma/P         %.4f" % (sigma / pol))
print("field in film for +P              %.4f V/nm" % (field_num * NM))
print("edge shifts for +P, left, right   %.4f, %.4f eV" % (-phi[0], -phi[-1]))
print("average shift for +P              %.4f eV"
      % mean_energy(pol, good, poor, d, eps_f))
print("average shift for -P              %.4f eV"
      % mean_energy(-pol, good, poor, d, eps_f))
print("reversal shift, formula           %.5f eV" % shift)
print("reversal shift, Poisson           %.5f eV" % shift_num)
print("reversal shift, formula           %.6f hartree" % (shift / HARTREE_EV))

# Thickness dependence and other electrode pairs
for d_nm in (1.0, 2.0, 5.0, 10.0):
    value = shift_poisson(pol, good, poor, d_nm * NM, eps_f)
    expected = shift_formula(pol, c1, c2, eps_f / (d_nm * NM))
    assert np.isclose(value, expected, rtol=1e-4)
    print("reversal shift at d = %4.1f nm      %.4f eV" % (d_nm, value))
for a, b in ((poor, good), (electrode(3, 0.07), electrode(8, 0.5))):
    assert np.isclose(shift_poisson(pol, a, b, d, eps_f),
                      shift_formula(pol, capacitance(a), capacitance(b), cf),
                      rtol=1e-4)

# Limits: thick film, and ideal electrode 1 at fixed electrode 2
thick = pol * (1 / c1 - 1 / c2)
assert np.isclose(shift_poisson(pol, good, poor, 3000 * NM, eps_f), thick,
                  rtol=2e-3)
ceiling = pol / (c2 + cf)
ideal_num = shift_poisson(pol, electrode(2, 1e-4), poor, d, eps_f)
assert np.isclose(abs(ideal_num), ceiling, rtol=5e-3)
print("thick-film limit of shift         %.4f eV" % thick)
print("ceiling of |shift| for ideal C1   %.4f eV" % ceiling)

# With linear screening, a fixed voltage moves the average barrier but not the
# reversal shift
bias = 0.3
biased = shift_poisson(pol, good, poor, d, eps_f, bias)
moved = (mean_energy(pol, good, poor, d, eps_f, bias)
         - mean_energy(pol, good, poor, d, eps_f))
assert np.isclose(biased, shift_num, atol=1e-8) and abs(moved) > 0.01
print("test bias                         %.1f V" % bias)
print("average barrier moved by bias     %.4f eV" % moved)
print("reversal shift under bias         %.5f eV" % biased)

# Equal capacitances from different permittivities and screening lengths
twin = electrode(4, 0.20)
equal_c = shift_poisson(pol, poor, twin, d, eps_f)
assert abs(equal_c) < 1e-6
print("|shift|, equal C, unequal lambda  below 1e-6 eV: %s" % (abs(equal_c) < 1e-6))

# Nonlinear screening
ef_a, ef_b = 5.0, 1.0
metal_a, metal_b = electrode(2, 0.10, ef_a), electrode(2, 0.10, ef_b)
sigma_sym = pol * c2 / (c2 + 2 * cf)
common = mean_energy(pol, metal_a, metal_a, d, eps_f)
common_formula = (sigma_sym / c2) ** 2 / (12 * ef_a)
same_metal = shift_poisson(pol, metal_a, metal_a, d, eps_f)
mixed = shift_poisson(pol, metal_a, metal_b, d, eps_f)
nonlinear = shift_poisson(pol, electrode(2, 0.05, ef_a), metal_a, d, eps_f)
assert abs(same_metal) < 1e-8
assert np.isclose(common, common_formula, rtol=0.02)   # next order in 1/E_F
assert abs(mixed) > 1e-5
assert np.isclose(nonlinear, shift, rtol=0.01)
print("Fermi energies a, b               %.1f, %.1f eV" % (ef_a, ef_b))
print("nonlinear a|a: common shift       %.4f meV" % (1e3 * common))
print("nonlinear a|a: leading formula    %.4f meV" % (1e3 * common_formula))
print("nonlinear a|a: |reversal shift|   below 1e-8 eV: %s" % (abs(same_metal) < 1e-8))
print("nonlinear a|b: reversal shift     %.4f meV" % (1e3 * mixed))
print("worked example, nonlinear E_F=a   %.5f eV" % nonlinear)

# WKB contrast of the exponential factors T = exp(-S), prefactors left out:
# ln(T+/T-) = S(-P) - S(+P)
s_plus = wkb_exponent(pol, good, poor, d, eps_f, offset, offset)
s_minus = wkb_exponent(-pol, good, poor, d, eps_f, offset, offset)
log_ratio = s_minus - s_plus
log_first = -d / HBAR * np.sqrt(2 * ME / (offset * QE)) * shift * QE
assert np.isclose(log_ratio, log_first, rtol=0.02)     # cubic terms in P
print("equal band offsets                %.1f eV" % offset)
print("WKB exponents S(+P), S(-P)        %.4f, %.4f" % (s_plus, s_minus))
print("ln(T+/T-), WKB integral           %.4f" % log_ratio)
print("ln(T+/T-), first order in P       %.4f" % log_first)
print("T+/T-, WKB integral               %.3f" % np.exp(log_ratio))

# Symmetric screening, uniform P: the WKB contrast vanishes for equal offsets,
# but not for the unequal ones used here
log_mirror = (wkb_exponent(-pol, poor, poor, d, eps_f, offset, offset)
              - wkb_exponent(pol, poor, poor, d, eps_f, offset, offset))
assert abs(log_mirror) < 1e-7
off1, off2 = 1.2, 1.8
shift_off = shift_poisson(pol, poor, poor, d, eps_f, off1 - off2)
log_off = (wkb_exponent(-pol, poor, poor, d, eps_f, off1, off2)
           - wkb_exponent(pol, poor, poor, d, eps_f, off1, off2))
edge_difference = []
for p in (pol, -pol):
    charge = (p / cf + off2 - off1) / (2 / c2 + 1 / cf)
    edge_difference.append(off2 - off1 - 2 * charge / c2)
w_plus, w_minus = edge_difference
mean_offset = (off1 + off2) / 2
kappa = np.sqrt(2 * ME * QE * mean_offset) / HBAR
log_off_formula = 2 * kappa * d * (w_plus**2 - w_minus**2) / (96 * mean_offset**2)
assert abs(shift_off) < 1e-8
assert abs(log_off) > 0.05
assert np.isclose(log_off, log_off_formula, rtol=0.05)  # quartic terms in w
print("symmetric C, equal offsets: |ln(T+/T-)| below 1e-7: %s" % (abs(log_mirror) < 1e-7))
print("unequal offsets, symmetric C      %.1f, %.1f eV" % (off1, off2))
print("  |reversal shift|                below 1e-8 eV: %s" % (abs(shift_off) < 1e-8))
print("  edge differences w(+P), w(-P)   %.4f, %.4f eV" % (w_plus, w_minus))
print("  ln(T+/T-), WKB integral         %.4f" % log_off)
print("  ln(T+/T-), quadratic formula    %.4f" % log_off_formula)

print("all tests passed")
```

Running it gives:

```
film thickness                    3.0 nm
film relative permittivity        30
polarization                      0.10 C/m^2
electrode relative permittivity   2
screening lengths 1, 2            0.05, 0.10 nm
capacitances C1, C2, Cf           0.3542, 0.1771, 0.0885 F/m^2
screening charge, formula         0.05714 C/m^2
screening charge, Poisson         0.05714 C/m^2
screened fraction sigma/P         0.5714
field in film for +P              -0.1613 V/nm
edge shifts for +P, left, right   0.1613, -0.3227 eV
average shift for +P              -0.0807 eV
average shift for -P              0.0807 eV
reversal shift, formula           -0.16134 eV
reversal shift, Poisson           -0.16134 eV
reversal shift, formula           -0.005929 hartree
reversal shift at d =  1.0 nm      -0.0869 eV
reversal shift at d =  2.0 nm      -0.1329 eV
reversal shift at d =  5.0 nm      -0.1947 eV
reversal shift at d = 10.0 nm      -0.2305 eV
thick-film limit of shift         -0.2824 eV
ceiling of |shift| for ideal C1   0.3765 eV
test bias                         0.3 V
average barrier moved by bias     -0.1286 eV
reversal shift under bias         -0.16134 eV
|shift|, equal C, unequal lambda  below 1e-6 eV: True
Fermi energies a, b               5.0, 1.0 eV
nonlinear a|a: common shift       1.3293 meV
nonlinear a|a: leading formula    1.3287 meV
nonlinear a|a: |reversal shift|   below 1e-8 eV: True
nonlinear a|b: reversal shift     -0.5350 meV
worked example, nonlinear E_F=a   -0.16137 eV
equal band offsets                1.5 eV
WKB exponents S(+P), S(-P)        36.5765, 38.6086
ln(T+/T-), WKB integral           2.0321
ln(T+/T-), first order in P       2.0247
T+/T-, WKB integral               7.630
symmetric C, equal offsets: |ln(T+/T-)| below 1e-7: True
unequal offsets, symmetric C      1.2, 1.8 eV
  |reversal shift|                below 1e-8 eV: True
  edge differences w(+P), w(-P)   -0.2647, 0.8647 eV
  ln(T+/T-), WKB integral         -0.1202
  ln(T+/T-), quadratic formula    -0.1181
all tests passed
```
